# Weak-Field Stark Shift of a Carrier in a Hard-Wall Channel, part 1

(Sections cited here and not found follow in the second part.)

## First half: from two states to the complete coefficient

### The decision

A calculation of the charge in a thin channel needs the energy of the lowest subband. One must decide whether to solve the wave equation again at every gate field, or to solve it once at zero field and keep that level. The second choice is cheaper, and it is safe when the field moves the level by much less than the accuracy required. For a carrier with few others around it, the density at a fixed chemical potential varies as \(\exp(-E/k_{\rm B}T)\), so the energy to compare with is \(k_{\rm B}T\).

The movement of the level is the Stark shift. For a channel with impenetrable walls and a weak field it has a closed form, which is worked out here from the smallest model that shows the effect.

### Conventions

The channel occupies \(-L/2<z<L/2\), with \(z\) along its normal. The carrier has constant mass \(m\) in that direction, and its wavefunction vanishes at both walls. In-plane motion is taken to separate from motion along \(z\), and it adds the same kinetic energy with or without the field.

A uniform field \(F\) points along \(+z\). An electron has charge \(-e\), with \(e>0\), so the force on it is \(-eF\) and its potential energy is \(eFz\). The electron is pulled toward negative \(z\). A positive carrier would be pulled the other way, with the same shift in energy for the same mass.

The potential energy is zero at mid-plane, and this choice matters. If it were zero at the left wall instead, it would read \(eF(z+L/2)\), and every level would rise by the constant \(eFL/2\). That linear term comes from the choice of reference and says nothing about how the carrier responds. All shifts below are measured from the mid-plane potential.

The Hamiltonian is

\[
H=-\frac{\hbar^2}{2m}\frac{d^2}{dz^2}+eFz .
\]

Put \(z=Lu\), so that \(-1/2<u<1/2\) and \(d^2/dz^2=L^{-2}d^2/du^2\). Dividing \(H\) by \(\hbar^2/(mL^2)\) gives

\[
h=-\frac12\frac{d^2}{du^2}+fu,\qquad
f=\frac{eFL}{\hbar^2/(mL^2)}=\frac{meFL^3}{\hbar^2}.
\]

One number, \(f\), now carries the field, the thickness and the mass. The scaled ground energy \(\varepsilon(f)\) gives the physical energy as \(E=\hbar^2\varepsilon(f)/(mL^2)\).

### The field-free well

At \(f=0\) the normalized states and their energies are

\[
\chi_n(u)=\sqrt2\,\sin\!\left[n\pi\left(u+\tfrac12\right)\right],\qquad
\lambda_n=\frac{n^2\pi^2}{2},\qquad n=1,2,3,\ldots
\]

The sine vanishes at \(u=-1/2\) for any \(n\), and at \(u=1/2\) because \(n\) is an integer. The ground state is \(\chi_1=\sqrt2\cos\pi u\), which is even in \(u\).

The field enters through the matrix elements \(X_{1n}=\langle\chi_1|u|\chi_n\rangle\). For \(n=1\) the integrand is odd, so \(X_{11}=0\) and there is no linear shift. For \(n>1\) set \(s=u+1/2\). The constant \(-1/2\) in \(u=s-1/2\) drops out because different states are orthogonal, and the product of sines becomes a difference of cosines:

\[
X_{1n}=2\int_0^1 s\sin(\pi s)\sin(n\pi s)\,ds
=\int_0^1 s\left[\cos(n-1)\pi s-\cos(n+1)\pi s\right]ds .
\]

For a positive integer \(p\), integration by parts gives

\[
\int_0^1 s\cos(p\pi s)\,ds
=\left[\frac{s\sin p\pi s}{p\pi}\right]_0^1-\frac1{p\pi}\int_0^1\sin(p\pi s)\,ds
=\frac{(-1)^p-1}{p^2\pi^2}.
\]

This is zero for even \(p\) and \(-2/(p^2\pi^2)\) for odd \(p\). Odd \(n>1\) makes both \(p=n\pm1\) even, so those elements vanish. For even \(n\),

\[
X_{1n}=-\frac{2}{\pi^2}\left[\frac1{(n-1)^2}-\frac1{(n+1)^2}\right]
=-\frac{8n}{\pi^2(n^2-1)^2},
\]

because \((n+1)^2-(n-1)^2=4n\). The largest element is \(|X_{12}|=16/(9\pi^2)=0.1801\).

### The simplest model: two states

Keep only \(\chi_1\) and \(\chi_2\). Both diagonal elements of \(u\) vanish by parity. With \(\Delta=\lambda_2-\lambda_1=3\pi^2/2\) the Hamiltonian is

\[
\begin{pmatrix}\lambda_1&fX_{12}\\ fX_{12}&\lambda_1+\Delta\end{pmatrix}.
\]

Writing an eigenvalue as \(\lambda_1+y\), the determinant condition is \(y(y-\Delta)=f^2X_{12}^2\). Its lower root is

\[
y=\frac{\Delta}{2}-\sqrt{\frac{\Delta^2}{4}+f^2X_{12}^2}.
\]

For small \(f\), use \(\sqrt{1+q}=1+q/2-q^2/8+\cdots\) with \(q=4f^2X_{12}^2/\Delta^2\):

\[
y=-\frac{X_{12}^2}{\Delta}f^2+\frac{X_{12}^4}{\Delta^3}f^4-\cdots .
\]

The shift is negative and quadratic. The field mixes in some of the odd state \(\chi_2\), which moves the carrier downhill, and the amount mixed in is itself proportional to the field. The coefficient is

\[
\frac{X_{12}^2}{\Delta}=\frac{256}{81\pi^4}\cdot\frac{2}{3\pi^2}
=\frac{512}{243\pi^6}=0.002192 .
\]

**Weak-field limit.** The expansion needs \(f|X_{12}|/\Delta\ll1\). Numerically this ratio is \(0.1801f/14.80=0.0122f\). A scaled field of 10 can therefore still be weak, since the gap in these units is large.

**Strong-field limit.** For large \(f\) the two-state energy approaches \(-0.18f\), as if the carrier could move by at most \(0.18L\). The wall is at \(0.5L\), so two states cannot describe a carrier pressed against it. At every field they give an upper bound to the energy, because restricting the trial states can only raise the lowest eigenvalue. At weak field this bound applies to the quadratic term. The true quadratic coefficient must be at least 0.002192.

### All states

Now expand the ground energy and wavefunction of the full problem:

\[
\varepsilon=\varepsilon_0+f\varepsilon_1+f^2\varepsilon_2+\cdots,\qquad
\varphi=\varphi_0+f\varphi_1+f^2\varphi_2+\cdots,
\]

with \(\varphi_0=\chi_1\), \(\varepsilon_0=\pi^2/2\), and every correction chosen orthogonal to \(\varphi_0\). That choice fixes the overall scale of \(\varphi\), which does not affect the energy. Let \(h_0=-\tfrac12d^2/du^2\). Equating powers of \(f\) in \((h_0+fu)\varphi=\varepsilon\varphi\) gives, at first and second order,

\[
(h_0-\varepsilon_0)\varphi_1=(\varepsilon_1-u)\varphi_0,
\]
\[
(h_0-\varepsilon_0)\varphi_2=(\varepsilon_1-u)\varphi_1+\varepsilon_2\varphi_0 .
\]

Take the inner product of each with \(\varphi_0\). The left sides vanish, because \(h_0\) can be moved onto \(\varphi_0\), where it gives \(\varepsilon_0\). The boundary terms in that move are zero since all functions vanish at the walls. Hence

\[
\varepsilon_1=\langle\varphi_0|u|\varphi_0\rangle=0,\qquad
\varepsilon_2=\langle\varphi_0|u|\varphi_1\rangle .
\]

One road from here expands \(\varphi_1\) in the field-free states. Projecting the first-order equation on \(\chi_n\) gives \((\lambda_n-\lambda_1)\langle\chi_n|\varphi_1\rangle=-X_{1n}\), so

\[
\varepsilon_2=-\sum_{n\ge2}\frac{X_{1n}^2}{\lambda_n-\lambda_1}
=-\frac{128}{\pi^6}\sum_{n=2,4,6,\ldots}\frac{n^2}{(n^2-1)^5}.
\]

The factor follows from \(X_{1n}^2=64n^2/[\pi^4(n^2-1)^4]\) and \(\lambda_n-\lambda_1=\pi^2(n^2-1)/2\). The terms fall off quickly: \(n=2\) gives \(4/243=0.01646\), and \(n=4\) gives \(16/15^5=0.000021\). The first excited state supplies 99.87 % of the total, which explains why the two-state model did so well.

### The sum in closed form

The other road solves the first-order equation directly. With \(h_0-\varepsilon_0=-\tfrac12(d^2/du^2+\pi^2)\), multiplication by \(-2\) gives

\[
\varphi_1''+\pi^2\varphi_1=2u\varphi_0=2\sqrt2\,u\cos\pi u,
\qquad \varphi_1(\pm\tfrac12)=0 .
\]

The right side is odd, so an odd solution is sought. Apply \(d^2/du^2+\pi^2\) to three odd functions:

\[
\begin{aligned}
u^2\sin\pi u&\;\to\;2\sin\pi u+4\pi u\cos\pi u,\\
u\cos\pi u&\;\to\;-2\pi\sin\pi u,\\
\sin\pi u&\;\to\;0 .
\end{aligned}
\]

Set \(\varphi_1=\sqrt2\,[a\,u^2\sin\pi u+b\,u\cos\pi u+c\sin\pi u]\). Matching \(u\cos\pi u\) requires \(4\pi a=2\), so \(a=1/(2\pi)\). The term in \(\sin\pi u\) must cancel, so \(2a-2\pi b=0\) and \(b=1/(2\pi^2)\). At \(u=1/2\) the cosine is zero and the sine is one, so \(a/4+c=0\) and \(c=-1/(8\pi)\). The result is

\[
\varphi_1=\sqrt2\left[\frac{u^2-\frac14}{2\pi}\sin\pi u+\frac{u}{2\pi^2}\cos\pi u\right].
\]

Being odd, it also vanishes at \(u=-1/2\) and is orthogonal to \(\varphi_0\). Near the center its slope is \(\sqrt2\,[-1/8+1/(2\pi^2)]=-0.105\). For \(f>0\) the wavefunction therefore loses amplitude just right of center and gains it just left of center, which is the downhill side.

Insert this in \(\varepsilon_2\). With \(2\sin\pi u\cos\pi u=\sin2\pi u\),

\[
\varepsilon_2=\frac1{2\pi}\int_{-1/2}^{1/2}\!\left(u^3-\frac u4\right)\sin2\pi u\,du
+\frac1{\pi^2}\int_{-1/2}^{1/2}\!u^2\cos^2\pi u\,du .
\]

Three integrals over the same interval are needed, each by parts:

\[
\begin{aligned}
J_1&=\int u\sin2\pi u\,du
=\left[-\frac{u\cos2\pi u}{2\pi}\right]+\frac1{2\pi}\int\cos2\pi u\,du=\frac1{2\pi},\\
J_2&=\int u^2\cos2\pi u\,du
=\left[\frac{u^2\sin2\pi u}{2\pi}\right]-\frac1\pi J_1=-\frac1{2\pi^2},\\
J_3&=\int u^3\sin2\pi u\,du
=\left[-\frac{u^3\cos2\pi u}{2\pi}\right]+\frac3{2\pi}J_2=\frac1{8\pi}-\frac3{4\pi^3}.
\end{aligned}
\]

The first part of \(\varepsilon_2\) is \((J_3-J_1/4)/(2\pi)\). The two terms \(1/(8\pi)\) cancel, leaving \(-3/(8\pi^4)\). For the second part use \(\cos^2\pi u=\tfrac12(1+\cos2\pi u)\) and \(\int u^2du=1/12\):

\[
\frac1{\pi^2}\left[\frac1{24}+\frac{J_2}{2}\right]=\frac1{24\pi^2}-\frac1{4\pi^4}.
\]

Adding the parts over the common denominator \(24\pi^4\),

\[
\varepsilon_2=\frac{-9+\pi^2-6}{24\pi^4}=-C,\qquad
C=\frac{15-\pi^2}{24\pi^4}=0.0021945 .
\]

The sum over 40 field-free states gives the same 0.0021945. It lies just above the two-state value, as the bound requires.

### Restoring the units

The energy unit multiplies \(-Cf^2\):

\[
\Delta E=-C\,\frac{\hbar^2}{mL^2}\left(\frac{meFL^3}{\hbar^2}\right)^2
=-C\,\frac{m e^2F^2L^4}{\hbar^2}.
\]

The fourth power can be traced in the two-state picture. The coupling is \(eFL|X_{12}|\), whose square contributes \(L^2\). The gap in the denominator scales as \(1/(mL^2)\), which contributes another \(L^2\) and the factor \(m\). This scaling holds at fixed field. If the potential drop \(U=eFL\) is held fixed instead, then \(\Delta E=-CmU^2L^2/\hbar^2\), and the thickness enters only squared.

As \(L\to0\) at fixed \(F\), the shift vanishes: a thin well is too stiff to polarize. The powers were also tested on shifts obtained by solving the wave equation on a grid, starting from \(F=0.05\) MV/cm, \(L=5\) nm and \(m=0.08\,m_0\), where \(m_0\) is the free-electron mass. Changing one quantity at a time, to 0.10 MV/cm, 6 nm or \(0.10\,m_0\), gave the powers 1.9998, 3.9996 and 0.9999.

## Second half: meaning, range and an InSe channel

### Symbols and results carried over

The channel has thickness \(L\), normal mass \(m\) and hard walls at \(z=\pm L/2\). The potential energy of the electron is \(eFz\), zero at mid-plane. With \(u=z/L\) and \(f=meFL^3/\hbar^2\), the Hamiltonian in units of \(\hbar^2/(mL^2)\) is \(h=h_0+fu\), where \(h_0=-\tfrac12d^2/du^2\). Its ground energy is

\[
\varepsilon(f)=\varepsilon_0-Cf^2+\cdots,\qquad
\varepsilon_0=\frac{\pi^2}{2},\qquad C=\frac{15-\pi^2}{24\pi^4}=0.0021945 .
\]

The wavefunction is \(\varphi_0+f\varphi_1+f^2\varphi_2+\cdots\), with \(\varphi_0\) even, \(\varphi_1\) odd, and all corrections orthogonal to \(\varphi_0\). The gap to the first excited level is \(3\pi^2/2\).

### Where the carrier goes, and what it costs

Let \(\varphi\) be the real, normalized ground state at field \(f\). Differentiating \(\varepsilon=\langle\varphi|h|\varphi\rangle\) gives

\[
\frac{d\varepsilon}{df}=\langle\varphi|u|\varphi\rangle
+2\left\langle\frac{d\varphi}{df}\middle|h\middle|\varphi\right\rangle
=\langle u\rangle+\varepsilon\frac{d}{df}\langle\varphi|\varphi\rangle
=\langle u\rangle ,
\]

since the norm stays equal to one. The slope of the energy is thus the mean position. To leading order,

\[
\langle u\rangle=-2Cf,\qquad
\langle z\rangle=-2C\,\frac{meFL^4}{\hbar^2}.
\]

The field part of the energy is \(f\langle u\rangle=-2Cf^2\), twice the total shift. The difference must be kinetic energy:

\[
\langle h_0\rangle=\varepsilon-f\langle u\rangle
=\varepsilon_0-Cf^2+2Cf^2=\varepsilon_0+Cf^2 .
\]

The carrier lowers its potential energy by moving downhill, and at weak field half of that reduction is paid back as kinetic energy when its wavefunction deforms. This is the energy balance of a spring stretched by a constant force. In the limit \(f\to0\), the displacement vanishes linearly and both energies vanish quadratically.

### The next term

Reflection \(u\to-u\) turns the Hamiltonian at \(f\) into the one at \(-f\), with the same walls. The energy is therefore even in \(f\), and the next correction is of fourth order. With \(\varepsilon_1=\varepsilon_3=0\) and \(\varepsilon_2=-C\), the third- and fourth-order equations are

\[
(h_0-\varepsilon_0)\varphi_3=-u\varphi_2-C\varphi_1,
\]
\[
(h_0-\varepsilon_0)\varphi_4=-u\varphi_3-C\varphi_2+\varepsilon_4\varphi_0 .
\]

Projecting the last one on \(\varphi_0\) gives \(\varepsilon_4=\langle\varphi_0|u|\varphi_3\rangle\). The first-order equation, \(u\varphi_0=-(h_0-\varepsilon_0)\varphi_1\), removes the need for \(\varphi_3\):

\[
\varepsilon_4=-\langle\varphi_1|(h_0-\varepsilon_0)|\varphi_3\rangle
=\langle\varphi_1|u|\varphi_2\rangle+C\langle\varphi_1|\varphi_1\rangle\equiv D .
\]

Evaluated with 40 field-free states, \(D=1.777\times10^{-7}\). Diagonalizing the full Hamiltonian at \(f=2\), subtracting the quadratic law and dividing by \(f^4\) gives \(1.775\times10^{-7}\), which still contains higher orders.

Since \(D\) is positive, it reduces the size of the negative shift. The ratio of the fourth-order term to the second-order term has size \(Df^2/C\). Setting it to 5 % gives

\[
f\simeq\sqrt{\frac{0.05\times0.0021945}{1.777\times10^{-7}}}\simeq25 .
\]

Diagonalization, which includes the higher orders, places the point where the quadratic law errs by 5 % of its own value at \(f=26.45\). At fixed \(F\) this range closes quickly with thickness, because \(f\) grows as \(L^3\).

For hard walls and a weak field, the lowest level falls by \(Cme^2F^2L^4/\hbar^2\), and this quadratic law errs by 5 % of its own value at \(f=26.45\). What remains is the strong-field limit, a test of the formula and its assumptions on an InSe film, and the decision whether the zero-field level is good enough for a density calculation.
